\section*{When the noise of a tunnel junction remembers}

An Al/Al$_2$O$_3$/Cu junction with both metals normal has tunnel resistance $R=$ 1000 $\Omega$ at $T=$ 2 K. In the Langevin equation
\begin{equation}
C\dot V+\frac{V}{R}=I+\xi(t),\qquad S(0)=\frac{2eV}{R}\coth\frac{eV}{2kT},
\end{equation}
$\xi$ is taken as white: its spectrum at every frequency is replaced by $S(0)$. This guide drops that assumption.

\textbf{Conventions.} $e>0$, $\dot\varphi=eV/\hbar$, and $S(\omega)=2\int\langle\xi(t)\xi(0)\rangle e^{i\omega t}dt$ is one-sided. The phases on the two Keldysh branches are $\varphi_\pm=\varphi\pm q/2$, where $q$ is the quantum phase.

\subsection*{Step 1. Find the memory}

Write the tunnelling term as $H_T=Ae^{i\varphi}+A^\dagger e^{-i\varphi}$. Take constant densities of states and tunnelling amplitudes, with each metal in equilibrium at $T$. Then $\langle A(t)A^\dagger(0)\rangle=\langle A^\dagger(t)A(0)\rangle=g(t)$, $\langle AA\rangle=0$ and $g(-t)=g^*(t)$. The golden-rule rate for energy gain $E$ is
\begin{equation}
\Gamma(E)=\frac{1}{\hbar^2}\int g(t)e^{iEt/\hbar}dt=\frac{1}{e^2R}\,\frac{E}{1-e^{-E/kT}} .
\end{equation}

Second order in $H_T$ gives a double sum over branches of $\cos[\varphi_a(t)-\varphi_b(t')]$, weighted by the contour-ordered $g$.

\textbf{Predict:} which part of $g$ yields friction, and which yields noise?

The sums over branches give
\begin{align}
iS_T={}&\frac{8i}{\hbar^2}\iint_{t>t'}\mathrm{Im}\,g(t-t')\,\sin\frac{q}{2}\cos\frac{q'}{2}\,\sin(\varphi-\varphi')\,dt\,dt'\nonumber\\
&-\frac{4}{\hbar^2}\iint\mathrm{Re}\,g(t-t')\,\sin\frac{q}{2}\sin\frac{q'}{2}\,\cos(\varphi-\varphi')\,dt\,dt',
\end{align}
where primed phases are taken at $t'$. This is the Ambegaokar--Eckern--Sch\"on action. The first line is friction, the second noise.

Now $\Gamma(E)-\Gamma(-E)=E/(e^2R)$ is linear in $E$, so $\mathrm{Im}\,g\propto\delta'(t)$. To first order in $q$, friction is therefore the instantaneous term $-(i/e)\int q\,(V/R)\,dt$. The memory sits in $\mathrm{Re}\,g$.

\subsection*{Step 2. Keep it}

The capacitor and the drive add $(i/e)\int q\,(I-C\dot V)\,dt$. A Gaussian current $\xi$ coupled as $(i/e)\int q\,\xi\,dt$ averages to $\exp[-(1/2e^2)\iint qq'\langle\xi\xi'\rangle\,dt\,dt']$. Matching this to the noise line at order $q^2$ gives
\begin{equation}
\langle\xi(t)\xi(t')\rangle=\frac{2e^2}{\hbar^2}\,\mathrm{Re}\,g(t-t')\cos[\varphi(t)-\varphi(t')].
\end{equation}
White noise enters here, when this correlator is replaced by a delta function of the same area.

\textbf{Predict:} for a steady voltage inside the cosine, where does the bias move the frequency argument?

With $\varphi(t)-\varphi(t')=eV(t-t')/\hbar$, the cosine shifts $\hbar\omega$ by $\pm eV$. Since $\Gamma(E)+\Gamma(-E)=(E/e^2R)\coth(E/2kT)$,
\begin{equation}
S(\omega)=\frac1R\sum_{\pm}(\hbar\omega\pm eV)\coth\frac{\hbar\omega\pm eV}{2kT}.
\end{equation}
At $\omega=0$ this returns $S(0)$.

\subsection*{Step 3. Expand}

Set $u=eV/2kT$, $w=\hbar\omega/2kT$ and $F(u)=u\coth u$. Then
\begin{equation}
\frac{S(\omega)}{S(0)}=\frac{F(u+w)+F(u-w)}{2F(u)} .
\end{equation}

\textbf{Predict:} can the first correction be linear in $w$?

No: the sum is even in $w$. The first correction is $w^2F''/2F$, with $F''=2(u\coth u-1)/\sinh^2u$:
\begin{equation}
\frac{S(\omega)}{S(0)}=1+\kappa(u)\,w^2+O(w^4),\qquad
\kappa(u)=\frac{u\coth u-1}{u\coth u\,\sinh^2u}.
\end{equation}
For $u\to0$, $\kappa\to1/3$. Because $u\coth u>1$ for $u\neq0$, the correction is positive: at small $w\neq0$ the white spectrum lies too low.

\subsection*{Step 4. Put in the junction}

Take an assumed capacitance $C=$ 10 fF and evaluate at the circuit's corner frequency $\omega=1/RC$. There $w=\hbar/(2kTRC)=$ 0.191.

\textbf{Predict:} will a bias of 1 mV, for which $u=$ 2.90, enlarge or shrink the relative correction?

\begin{center}
\begin{tabular}{lcc}
 & $V=0$ & $V=$ 1 mV\\ \hline
$S(0)$ (pA$^2$/Hz) & 0.110 & 0.322\\
$\kappa w^2$ (\%) & 1.22 & 0.0291\\
$S(\omega)/S(0)-1$, unexpanded (\%) & 1.21 & 0.0293
\end{tabular}
\end{center}

It shrinks, to less than a tenth of its zero-bias value. At this bias $eV$ exceeds both $2kT$ and $\hbar\omega$, so both arguments $u\pm w$ lie where $F$ is nearly straight, and their average stays close to $F(u)$.

\textbf{Last check:} what happens to the voltage noise at the corner?

For constant $I$, small voltage fluctuations have the spectrum $S(\omega)/(R^{-2}+\omega^2C^2)$, with $S(\omega)$ evaluated at the mean voltage. The denominator is unchanged, so the voltage noise at this frequency acquires the same percentage correction. For this model junction, memory raises it by 1.21 \% at zero bias and by 0.0293 \% at 1 mV.